MANNE–ÅBERG SUM RULE, WITH Li⁺ 1s AS THE EXAMPLE

1. Premises and conventions

Hartree atomic units in all formulas. ⟨ | ⟩ is an inner product. Sums over ion states include integrals over continua.

(P1) H is the nonrelativistic electronic Hamiltonian with fixed nuclei. It has the same form for N and N−1 electrons: one-electron terms h plus pair repulsion.

(P2) The initial state is one normalised determinant Φ of orthonormal spin orbitals, the Hartree–Fock state. Its energy is E_Φ = ⟨Φ|H|Φ⟩, and this value is used as the initial energy.

(P3) Sudden limit. The final state is a†_κ Ψ_m: a fast photoelectron in orbital κ, and an ion in the eigenstate Ψ_m, with HΨ_m = W_m Ψ_m. The photoelectron does not interact with the ion, and κ is empty in Φ.

(P4) Only the occupied spin orbital k feeds the lines considered. Its dipole element d_κk and all kinematic factors are the same for every m.

Binding energy = photon energy minus photoelectron kinetic energy. Energy conservation gives

B_m = W_m − E_Φ.

The label m = 0 denotes the main line. The other m are shake-up (discrete) and shake-off (continuum) states.

2. Line intensities

The dipole operator is D = Σ_pq d_pq a†_p a_q. The anticommutation rules give

a_κ D = D a_κ + Σ_q d_κq a_q.

Since κ is empty in Φ, a_κ Φ = 0, and the amplitude is

⟨Ψ_m|a_κ D|Φ⟩ = Σ_q d_κq ⟨Ψ_m|a_q|Φ⟩.

By (P4) only q = k survives, with a common prefactor. Hence

I_m = C |⟨Ψ_m|a_k|Φ⟩|², with C independent of m.

3. Zeroth and first moments

The ion eigenstates are complete: Σ_m |Ψ_m⟩⟨Ψ_m| = 1. Therefore

Σ_m I_m = C ⟨Φ|a†_k a_k|Φ⟩ = C,

because k is occupied. Weighting with W_m and using W_m|Ψ_m⟩ = H|Ψ_m⟩,

Σ_m I_m W_m = C ⟨Φ|a†_k H a_k|Φ⟩.

The right side contains the energy of the frozen ion: the determinant Φ with k removed and all other orbitals unchanged.

4. Energy of the frozen ion

Let h_i be the diagonal element of h, and J_ij and K_ij the Coulomb and exchange integrals over spin orbitals. For a determinant,

E_Φ = Σ_i h_i + ½ Σ_ij (J_ij − K_ij), i and j occupied.

Removing k deletes h_k, the terms with i = k and the terms with j = k. The last two sets are equal, which cancels the factor ½. The term i = j = k is zero because J_kk = K_kk. The deleted energy is

ε_k = h_k + Σ_j (J_kj − K_kj).

This is the diagonal element of the Fock operator, and for a canonical Hartree–Fock orbital it is the orbital energy. So

⟨Φ|a†_k H a_k|Φ⟩ = E_Φ − ε_k.

5. The sum rule

Divide the first moment by the zeroth and subtract E_Φ:

Σ_m I_m B_m / Σ_m I_m = −ε_k.

The mean binding energy over main line, shake-up and shake-off is the Koopmans value.

Define the relaxation energy as the distance of the main line below that value, E_R = −ε_k − B_0. Subtracting the constant B_0 inside the mean gives

E_R = Σ_m I_m (B_m − B_0) / Σ_m I_m.

Consequences:
– The main line adds nothing to the numerator. It enters through the normalisation.
– If no line with nonzero intensity lies below B_0, every term is ≥ 0, and so E_R ≥ 0.
– If the true ground-state energy E_true replaces E_Φ in B_m while Φ is kept in the intensities, every B_m rises by E_Φ − E_true. The mean then becomes −ε_k + E_Φ − E_true. The differences B_m − B_0 do not change.

6. Li⁺: the variational orbital

Nuclear charge Z = 3. Both electrons occupy

φ(r) = (ζ³/π)^(1/2) e^(−ζr),

with opposite spins and ζ to be optimised. The photoelectron's spin selects one of the two spin orbitals, so one k contributes.

With h = −½∇² − Z/r, φ' = −ζφ and φ'' = ζ²φ,

hφ = −½φ'' − φ'/r − Zφ/r = −(ζ²/2)φ − (Z − ζ)φ/r. (a)

Since ⟨φ|1/r|φ⟩ = ζ,

⟨φ|h|φ⟩ = ζ²/2 − Zζ.

For the repulsion, the radial density is P(r) = 4ζ³r²e^(−2ζr). In a spherical charge cloud the larger radius sets the pair potential, and the two orderings contribute equally:

J = 2 ∫₀^∞ dr [P(r)/r] ∫₀^r P(s) ds.

The inner integral is 1 − e^(−2ζr)(1 + 2ζr + 2ζ²r²). The outer one then gives J = 5ζ/8. Exchange vanishes between opposite spins. Thus

E_Φ(ζ) = ζ² − 2Zζ + 5ζ/8.

Setting the derivative to zero gives ζ = Z − 5/16, a minimum because the second derivative is 2. At this point E_Φ = −ζ².

The orbital energy is ε = ⟨φ|h|φ⟩ + J. Inserting 5/8 = 2(Z − ζ),

−ε = 3ζ²/2 − Zζ.

Φ is the Hartree–Fock state within the family of single exponentials. Sections 3–5 used only its determinant form, so the sum rule holds for it with this ε.

The ion has one electron, so its levels are hydrogenic. The main line is the 1s state, with W = −Z²/2 and

B_0 = ζ² − Z²/2.

Subtracting,

E_R = −ε − B_0 = ζ²/2 − Zζ + Z²/2 = (Z − ζ)²/2 = (5/16)²/2.

Within this orbital family E_R does not depend on Z.

7. Li⁺: the spectrum, line by line

The same E_R must follow from the intensities. Set C = 1. The spherical φ overlaps only with s states of the ion. Let S be such an overlap, W the ion energy and T = ⟨ion|1/r|φ⟩. Taking the inner product of (a) with the ion state gives

(W + ζ²/2) S = −(Z − ζ) T. (b)

Bound states, W = −Z²/(2n²). The radial function is

R_n(r) = 2Z^(3/2) n^(−5/2) e^(−Zr/n) L(r),

where L is the associated Laguerre polynomial of degree n−1, upper index 1 and argument cr, with c = 2Z/n. Put s = ζ + Z/n. The generating function Σ_j t^j L_j^(1)(x) = (1−t)^(−2) e^(−xt/(1−t)) gives

Σ_j t^j ∫₀^∞ r e^(−sr) L_j^(1)(cr) dr = 1/[s − (s−c)t]² = s^(−2)(1 − qt)^(−2),

q = (s−c)/s = (nζ − Z)/(nζ + Z).

The coefficient of t^(n−1) is n q^(n−1)/s². Multiplying by the prefactors of R_n and of φ, whose radial part is 2ζ^(3/2)e^(−ζr),

T_n = 4(Zζ)^(3/2) n^(1/2) q^n / (n²ζ² − Z²).

Then (b) yields

S_n = −8(Z − ζ)(Zζ)^(3/2) n^(5/2) q^n / (n²ζ² − Z²)², I_n = S_n².

Here n = 1 is the main line and n ≥ 2 is shake-up.

Continuum states, W = k²/2. The regular Coulomb s wave, normalised per unit energy, is

u(r) = [2/(πk)]^(1/2) A kr e^(−ikr) M(1 + iZ/k, 2, 2ikr),

A² = (2πZ/k)/(1 − e^(−2πZ/k)),

where M is Kummer's function and u is r times the radial function. Integrating its series term by term gives

∫₀^∞ r e^(−pr) M(a, 2, gr) dr = p^(−2)(1 − g/p)^(−a),

first for |g| < |p|, then for all ζ > 0 by analytic continuation in ζ. With p = ζ + ik, g = 2ik and a = 1 + iZ/k, the ratio p/(p−g) = (ζ+ik)/(ζ−ik) has modulus 1 and phase 2 arctan(k/ζ). The integral is therefore

e^(−2(Z/k) arctan(k/ζ)) / (ζ² + k²).

Collecting the prefactors of u and φ and applying (b),

S(k) = −8(Z − ζ)(Zζ³)^(1/2) e^(−2(Z/k) arctan(k/ζ)) / [(ζ² + k²)² (1 − e^(−2πZ/k))^(1/2)].

The intensity per unit energy is S(k)². Since dW = k dk, the shake-off weight is ∫₀^∞ S(k)² k dk.

8. Numbers for Li⁺ 1s

The exponent is ζ = 2.6875. Energies are converted to eV.

Koopmans value −ε: 75.42 eV
Main line B_0: 74.09 eV
Relaxation energy (Z − ζ)²/2: 1.33 eV

For the spectrum, the bound series is summed to n = 200 and the continuum integrated to k = 200 atomic units. The last column is each part's contribution to Σ I (B − B_0).

Part | weight | contribution in eV
main line | 0.9910 | 0
shake-up | 0.00570 | 0.553
shake-off | 0.00333 | 0.776
sum | 1.0000 | 1.33

The weights add up to 1, and the contributions add up to E_R. Shake-off has less weight than shake-up but supplies the larger part of the relaxation energy. If the mean is taken over the bound lines alone, with their own normalisation, it gives 0.554 eV instead of 1.33 eV. The sum rule therefore requires the shake-off continuum.